**Exposure needed to saturate a long hole before and after widening**

The program tests the leading law $pt=\tfrac32S(L/d)^2\sqrt{2\pi mkT}$, where $p$ is the pressure at the mouth, $t$ the dose time, $S$ the uptake per wall area, $L$ the depth, $d$ the diameter, $m$ the molecular mass and $T$ the temperature. It asserts that the tube transmission obtained from view factors agrees with molecular ray tracing at $L/d=5$ and approaches the long-tube law as the tube lengthens. It also asserts that a time-stepped diffusion and reaction calculation agrees with the time-integrated equation, whose solution lies within the derived bounds. For widening from 20 to 30 nm at a fixed depth of 2000 nm, the leading exposure falls from 0.0238 to 0.0106 Torr s, a ratio of 4/9. For finite length alone, a sharp-front approximation using open-tube transmission gives a ratio of 0.455. This overstates the correction, since an exact balance for a wall that absorbs every arrival until full gives 0.451. In the diffusion calculation, a sticking probability of 0.01 alone changes the ratio to 0.461. At a sticking probability of $10^{-6}$ the ratio is 0.998, which shows the reaction-limited case. An explicit sum over 100 cycles gives 0.669 of the exposure used when the initial dose is kept, close to the predicted 2/3.

## Check in Python

```python
# RESULT UNDER TEST
# Knudsen dosing of a long blind hole (depth L, diameter d) needs the exposure
#   pressure*time = (3/2) * S * (L/d)^2 * sqrt(2 pi m k T)
# to saturate its wall. S = molecules taken up per wall area, m = molecular
# mass, T = temperature. At fixed L, S, T, widening d from 20 to 30 nm
# multiplies the exposure by 4/9. "Reduced exposure" = impinging molecules
# per mouth area divided by S; aspect = L/d; sticking = reaction probability
# on a free site. Finite length and finite sticking are computed separately.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_toeplitz, solveh_banded


def disk_view(u):
    """View factor between equal coaxial disks, distance u in tube radii."""
    return ((np.sqrt(u * u + 4.0) - u) / 2.0) ** 2


def transmission(aspect, cell=0.1):
    """Free-molecular tube transmission from ring-to-ring view factors."""
    length = 2.0 * aspect
    count = max(40, int(round(length / cell)))
    edges = np.linspace(0.0, length, count + 1)
    h = length / count
    half_view = disk_view(np.append(edges, length + h)) / 2.0
    exchange = np.empty(count)
    exchange[0] = 1.0 - 2.0 * (half_view[0] - half_view[1]) / h
    exchange[1:] = (half_view[:count - 1] - 2.0 * half_view[1:count]
                    + half_view[2:count + 1]) / h
    column = -exchange
    column[0] += 1.0
    to_mouth = (half_view[:count] - half_view[1:count + 1]) / h
    escape = solve_toeplitz(column, to_mouth[::-1])
    return disk_view(length) + np.sum(2.0 * h * to_mouth * escape)


def traced_transmission(aspect, number, rng):
    """The same probability by following molecules with cosine emission."""
    length = 2.0 * aspect
    x = np.sqrt(rng.random(number))
    y = np.zeros(number)
    z = np.zeros(number)
    sine = np.sqrt(rng.random(number))
    angle = 2.0 * np.pi * rng.random(number)
    ux, uy = sine * np.cos(angle), sine * np.sin(angle)
    uz = np.sqrt(1.0 - sine**2)
    passed = 0
    while x.size:
        q = np.maximum(ux**2 + uy**2, 1e-30)
        b = x * ux + y * uy
        c = np.minimum(x**2 + y**2 - 1.0, 0.0)
        path = (-b + np.sqrt(b * b - q * c)) / q
        x, y, z = x + ux * path, y + uy * path, z + uz * path
        passed += np.count_nonzero(z >= length)
        inside = (z > 0.0) & (z < length)
        x, y, z = x[inside], y[inside], z[inside]
        norm = np.hypot(x, y)
        x, y = x / norm, y / norm
        sine = np.sqrt(rng.random(x.size))
        angle = 2.0 * np.pi * rng.random(x.size)
        inward = np.sqrt(1.0 - sine**2)
        ux = -inward * x - sine * np.cos(angle) * y
        uy = -inward * y + sine * np.cos(angle) * x
        uz = sine * np.sin(angle)
    return passed / number


def finite_length_exposure(aspect):
    """Reduced exposure for a sharp front, including the flat bottom."""
    nodes, weights = np.polynomial.legendre.leggauss(8)
    depths = aspect * (nodes + 1.0) / 2.0
    inverse = np.array([1.0 / transmission(a) for a in depths])
    wall = 4.0 * aspect / 2.0 * np.dot(weights, inverse)
    return wall + 1.0 / transmission(aspect)


def simulated_exposure(aspect, sticking, target, cells=300, steps=3000):
    """Time-step diffusion and site filling until the bottom hits target."""
    strength = 3.0 * sticking * aspect**2 / cells**2
    scale = 1.5 * aspect**2 - np.log(1.0 - target) / sticking
    step = scale / steps
    free = np.ones(cells)
    source = np.zeros(cells)
    source[0] = 1.0

    def density(sites):
        bands = np.empty((2, cells))
        bands[0] = -1.0
        bands[1] = 2.0 + strength * sites
        bands[1, -1] = 1.0 + strength * sites[-1] / 2.0
        return solveh_banded(bands, source)

    exposure = 0.0
    for _ in range(3 * steps):
        middle = free * np.exp(-sticking * density(free) * step / 2.0)
        decay = sticking * density(middle) * step
        new = free * np.exp(-decay)
        if new[-1] <= 1.0 - target:
            part = np.log(free[-1] / (1.0 - target)) / decay[-1]
            return exposure + part * step
        free = new
        exposure += step
    raise RuntimeError("target coverage not reached")


def integrated_exposure(aspect, sticking, target):
    """Solve the time-integrated equation from the bottom to the mouth."""
    strength = 3.0 * sticking * aspect**2
    bottom = -np.log(1.0 - target)
    answer = solve_ivp(lambda x, y: [y[1], -strength * np.expm1(-y[0])],
                       (0.0, 1.0), [bottom, 0.0], rtol=1e-10, atol=1e-12)
    return answer.y[0, -1] / sticking


# Example inputs: rough typical alumina/HF values and chosen round values.
d1, d2, depth = 20.0, 30.0, 2000.0             # nm
temperature = 550.0                           # K
etch_per_cycle = 0.05                         # nm
oxide_density, fluoride_density = 3.0, 2.9    # g/cm3
oxide_molar, fluoride_molar = 101.96, 83.98   # g/mol
hf_mass = 20.006 * const.atomic_mass          # kg
hf_pressure, total_pressure = 0.1, 1.0        # Torr
molecule_size = 0.4                           # nm
sticking, target = 0.01, 0.99
uptake_growth = 1.10
torr = const.torr
kt = const.k * temperature

# Impingement flux against the Maxwell velocity distribution.
momentum = np.sqrt(2.0 * np.pi * hf_mass * kt)
flux = hf_pressure * torr / momentum
gas_density = hf_pressure * torr / kt
thermal = np.sqrt(kt / hf_mass)
moment = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
              0.0, np.inf)[0]
assert abs(gas_density * thermal * moment / flux - 1.0) < 1e-8

# Tube transmission: ray tracing, then approach to the long-tube law.
rng = np.random.default_rng(7)
samples = 100000
w_solved = transmission(5.0)
w_traced = traced_transmission(5.0, samples, rng)
w_error = np.sqrt(w_solved * (1.0 - w_solved) / samples)
assert abs(w_traced - w_solved) < 4.5 * w_error + 5e-4
law_aspects = (25.0, 100.0, 400.0)
law_quotients = [transmission(a) * 3.0 * a / 4.0 for a in law_aspects]
law_gaps = [abs(1.0 - q) for q in law_quotients]
assert law_gaps[0] > law_gaps[1] > law_gaps[2]
assert law_gaps[2] < 0.015

# Finite-length ratio approaches the diameter-squared law.
a1, a2 = depth / d1, depth / d2
ideal_ratio = (d1 / d2) ** 2
length_aspects = (30.0, a1, 300.0)
length_exposures = [(finite_length_exposure(a),
                     finite_length_exposure(a * d1 / d2))
                    for a in length_aspects]
length_ratios = [wide / narrow for narrow, wide in length_exposures]
length_gaps = [abs(r - ideal_ratio) for r in length_ratios]
assert length_gaps[0] > length_gaps[1] > length_gaps[2]
assert length_gaps[2] < 0.008

# Finite sticking: time stepping against the integrated equation and bracket.
reaction_term = -np.log(1.0 - target) / sticking
simulated = []
for aspect in (a1, a2):
    value = simulated_exposure(aspect, sticking, target)
    reference = integrated_exposure(aspect, sticking, target)
    assert abs(value / reference - 1.0) < 2e-3
    diffusion_part = reference - reaction_term
    assert 1.5 * aspect**2 * target < diffusion_part < 1.5 * aspect**2
    simulated.append(value)
sticking_ratio = simulated[1] / simulated[0]
fast = [simulated_exposure(a, 0.1, target) for a in (a1, a2)]
fast_ratio = fast[1] / fast[0]
slow_sticking = 1e-6
slow = [simulated_exposure(a, slow_sticking, target) for a in (a1, a2)]
slow_ratio = slow[1] / slow[0]
assert abs(fast_ratio - ideal_ratio) < abs(sticking_ratio - ideal_ratio)
assert abs(fast_ratio - ideal_ratio) < 0.004
assert abs(slow_ratio - 1.0) < 0.01

# Main example.
formula_units = oxide_density / oxide_molar * const.N_A * 1e-21  # nm^-3
uptake = 6.0 * formula_units * etch_per_cycle                    # nm^-2


def ideal_exposure(diameter):
    """Leading exposure in Pa s, with diameter in nm."""
    return 1.5 * uptake * 1e18 * (depth / diameter) ** 2 * momentum


e1, e2 = ideal_exposure(d1), ideal_exposure(d2)
molecules1 = uptake * np.pi * d1 * depth
molecules2 = uptake * np.pi * d2 * depth
conductance_ratio = (transmission(a2) * d2**2) / (transmission(a1) * d1**2)
assert abs(conductance_ratio / (d2 / d1) ** 3 - 1.0) < 0.03
cycles = int(round((d2 - d1) / (2.0 * etch_per_cycle)))
diameters = d1 + 2.0 * etch_per_cycle * np.arange(cycles)
adjusted_total = np.sum(ideal_exposure(diameters))
fixed_total = cycles * e1
assert abs(adjusted_total / fixed_total - d1 / d2) < 0.005

# Sizes of effects left out of the leading law.
size_ratio = (d2 / d1) * ((d1 - molecule_size) / (d2 - molecule_size)) ** 3
swelling = (2.0 * fluoride_molar / fluoride_density
            / (oxide_molar / oxide_density))
narrowing = 2.0 * etch_per_cycle * (swelling - 1.0)
swelling_ratio = ((d1 - narrowing) / (d2 - narrowing)) ** 2
free_path = kt / (np.sqrt(2.0) * np.pi * (molecule_size * 1e-9) ** 2
                  * total_pressure * torr) * 1e9
stored = gas_density * d2 * 1e-9 / 4.0 / (uptake * 1e18)
deeper = depth + (d2 - d1) / 2.0
deeper_ratio = ideal_ratio * (deeper / depth) ** 2
uptake_ratio = ideal_ratio * uptake_growth
assert free_path > 100.0 * d2
assert stored < 1e-3

print(f"diameters: {d1:.0f}, {d2:.0f} nm; depth: {depth:.0f} nm")
print(f"aspect ratios L/d: {a1:.2f}, {a2:.2f}")
print(f"temperature: {temperature:.0f} K")
print(f"etch per cycle: {etch_per_cycle:.2f} nm")
print(f"oxide density: {oxide_density:.1f} g/cm3")
print(f"oxide molar mass: {oxide_molar:.2f} g/mol")
print(f"HF mass: {hf_mass:.4e} kg")
print(f"oxide formula units: {formula_units:.3f} per nm3")
print(f"HF uptake S: {uptake:.3f} per nm2")
print(f"sqrt(2 pi m k T): {momentum:.4e} kg m/s")
print(f"HF pressure: {hf_pressure:.2f} Torr")
print(f"HF impingement flux: {flux*1e-18:.4e} per nm2 per s")
print(f"reduced exposures: {1.5*a1**2:.1f}, {1.5*a2**2:.1f}")
print(f"exposure at {d1:.0f} nm: {e1/torr:.5f} Torr s = {e1:.3f} Pa s")
print(f"exposure at {d2:.0f} nm: {e2/torr:.5f} Torr s = {e2:.3f} Pa s")
print(f"leading exposure ratio: {e2/e1:.5f}")
print(f"dose times: {e1/torr/hf_pressure:.4f}, "
      f"{e2/torr/hf_pressure:.4f} s")
print(f"HF consumed per hole: {molecules1:.4e}, {molecules2:.4e}")
print(f"consumption ratio: {molecules2/molecules1:.3f}")
print(f"computed conductance ratio: {conductance_ratio:.4f}")
print(f"long-tube conductance ratio: {(d2/d1)**3:.4f}")
print(f"cycles for widening: {cycles}")
print(f"total, initial dose kept: {fixed_total/torr:.4f} Torr s")
print(f"total, dose adjusted: {adjusted_total/torr:.4f} Torr s")
print(f"adjusted/fixed total: {adjusted_total/fixed_total:.4f}")
print(f"W at L/d=5, solved: {w_solved:.5f}")
print(f"W at L/d=5, traced: {w_traced:.5f} +/- {w_error:.5f}")
for aspect, quotient in zip(law_aspects, law_quotients):
    print(f"W/(4d/3L) at L/d={aspect:.0f}: {quotient:.4f}")
for aspect, ratio in zip(length_aspects, length_ratios):
    print(f"sharp-front ratio, first L/d={aspect:.0f}: {ratio:.4f}")
print("sharp-front reduced exposures: "
      f"{length_exposures[1][0]:.0f}, {length_exposures[1][1]:.0f}")
print(f"sticking: {sticking:.2f}; bottom coverage: {target:.2f}")
print(f"reaction term, reduced: {reaction_term:.1f}")
print(f"simulated reduced exposures: {simulated[0]:.1f}, "
      f"{simulated[1]:.1f}")
print(f"ratio at sticking {sticking:.2f}: {sticking_ratio:.4f}")
print(f"ratio at sticking 0.10: {fast_ratio:.4f}")
print(f"ratio at sticking {slow_sticking:.0e}: {slow_ratio:.4f}")
print(f"molecule diameter: {molecule_size:.1f} nm")
print(f"ratio with molecular size: {size_ratio:.4f}")
print(f"fluoride density: {fluoride_density:.1f} g/cm3")
print(f"fluoride molar mass: {fluoride_molar:.2f} g/mol")
print(f"fluoride/oxide volume: {swelling:.3f}")
print(f"diameter narrowing by fluoride: {narrowing:.4f} nm")
print(f"ratio with fluoride narrowing: {swelling_ratio:.4f}")
print(f"total gas pressure: {total_pressure:.1f} Torr")
print(f"mean free path: {free_path:.3e} nm")
print(f"stored gas/wall uptake at {d2:.0f} nm: {stored:.2e}")
print(f"ratio if depth grows to {deeper:.0f} nm: {deeper_ratio:.4f}")
print(f"assumed uptake growth factor: {uptake_growth:.2f}")
print(f"ratio with that uptake growth: {uptake_ratio:.4f}")
print("done: every assertion held")
```

Output:

```
diameters: 20, 30 nm; depth: 2000 nm
aspect ratios L/d: 100.00, 66.67
temperature: 550 K
etch per cycle: 0.05 nm
oxide density: 3.0 g/cm3
oxide molar mass: 101.96 g/mol
HF mass: 3.3221e-26 kg
oxide formula units: 17.719 per nm3
HF uptake S: 5.316 per nm2
sqrt(2 pi m k T): 3.9812e-23 kg m/s
HF pressure: 0.10 Torr
HF impingement flux: 3.3488e+05 per nm2 per s
reduced exposures: 15000.0, 6666.7
exposure at 20 nm: 0.02381 Torr s = 3.174 Pa s
exposure at 30 nm: 0.01058 Torr s = 1.411 Pa s
leading exposure ratio: 0.44444
dose times: 0.2381, 0.1058 s
HF consumed per hole: 6.6800e+05, 1.0020e+06
consumption ratio: 1.500
computed conductance ratio: 3.3336
long-tube conductance ratio: 3.3750
cycles for widening: 100
total, initial dose kept: 2.3811 Torr s
total, dose adjusted: 1.5940 Torr s
adjusted/fixed total: 0.6695
W at L/d=5, solved: 0.19106
W at L/d=5, traced: 0.18932 +/- 0.00124
W/(4d/3L) at L/d=25: 0.9095
W/(4d/3L) at L/d=100: 0.9715
W/(4d/3L) at L/d=400: 0.9919
sharp-front ratio, first L/d=30: 0.4720
sharp-front ratio, first L/d=100: 0.4550
sharp-front ratio, first L/d=300: 0.4486
sharp-front reduced exposures: 15864, 7217
sticking: 0.01; bottom coverage: 0.99
reaction term, reduced: 460.5
simulated reduced exposures: 15439.8, 7113.7
ratio at sticking 0.01: 0.4607
ratio at sticking 0.10: 0.4460
ratio at sticking 1e-06: 0.9982
molecule diameter: 0.4 nm
ratio with molecular size: 0.4355
fluoride density: 2.9 g/cm3
fluoride molar mass: 83.98 g/mol
fluoride/oxide volume: 1.704
diameter narrowing by fluoride: 0.0704 nm
ratio with fluoride narrowing: 0.4434
total gas pressure: 1.0 Torr
mean free path: 8.012e+04 nm
stored gas/wall uptake at 30 nm: 2.48e-06
ratio if depth grows to 2005 nm: 0.4467
assumed uptake growth factor: 1.10
ratio with that uptake growth: 0.4889
done: every assertion held
```
